# The Margenau Electron Distribution for a Constant Mean Free Path: a numerical check

```python
"""
Result under test: electrons in a cold gas, elastic collisions only, constant
momentum-transfer mean free path lam, field sqrt(2)*E_rms*cos(omega*t):
  f0 ~ exp[-(3m/M)(eps^2 + m omega^2 lam^2 eps)/(e E_rms lam)^2]
m, M: electron and atom mass; eps: electron energy; nu = speed/lam.
f0 is the density in velocity space; the energy density is sqrt(eps)*f0.
In energy units (eV): exponent = -(eps^2 + b*eps)/s2, with
  b = m omega^2 lam^2 and s2 = (e E_rms lam)^2 * M/(3m).
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import solve_ivp, cumulative_trapezoid
from scipy.special import gamma


def energy_grid(s2, b, points=20001):
    """Energies evenly spaced in speed, up to an exponent of -60."""
    top = (-b + np.sqrt(b * b + 240.0 * s2)) / 2.0
    return np.linspace(0.0, np.sqrt(top), points) ** 2


def average(quantity, eps, log_f):
    """Average over electrons; sqrt(eps) d(eps) = 2 u^2 du, u = sqrt(eps)."""
    u = np.sqrt(eps)
    weight = u**2 * np.exp(log_f)
    return np.trapezoid(quantity * weight, u) / np.trapezoid(weight, u) \
        if hasattr(np, "trapezoid") else \
        np.trapz(quantity * weight, u) / np.trapz(weight, u)


def margenau_mean(s2, b):
    eps = energy_grid(s2, b)
    return average(eps, eps, -(eps**2 + b * eps) / s2)


# --- Angular average of d/dv_z [f1(v) cos(theta)] by finite differences
nodes, weights = np.polynomial.legendre.leggauss(24)


def f1_trial(v):
    return v**2 * np.exp(-v)


def f1_cosine(vx, vz):
    v = np.hypot(vx, vz)
    return f1_trial(v) * vz / v


v0, h = 1.3, 1e-4
vx, vz = v0 * np.sqrt(1 - nodes**2), v0 * nodes
slope_z = (f1_cosine(vx, vz + h) - f1_cosine(vx, vz - h)) / (2 * h)
angle_average = 0.5 * np.sum(weights * slope_z)
radial = ((v0 + h)**2 * f1_trial(v0 + h)
          - (v0 - h)**2 * f1_trial(v0 - h)) / (2 * h) / (3 * v0**2)
assert abs(angle_average - radial) < 1e-6

# --- Energy loss per momentum-transfer collision, anisotropic scattering
ratio_test = 7000.0
prob = 0.5 * weights * (1 + 0.6 * nodes)
after_z = (1 + ratio_test * nodes) / (1 + ratio_test)
after_x = ratio_test * np.sqrt(1 - nodes**2) / (1 + ratio_test)
energy_loss = np.sum(prob * (1 - after_x**2 - after_z**2))
momentum_loss = np.sum(prob * (1 - after_z))
loss_coefficient = energy_loss / momentum_loss * ratio_test
assert abs(loss_coefficient - 2.0) < 1e-3  # correction is of order m/M

# --- Cycle average of cos(wt)*y for y' = -nu*y + cos(wt)
nu_t, w_t = 0.8, 1.7
period = 2 * np.pi / w_t
start = 12 * period
driven = solve_ivp(
    lambda t, y: [-nu_t * y[0] + np.cos(w_t * t), np.cos(w_t * t) * y[0]],
    (0, start + period), [0.0, 0.0], t_eval=[start, start + period],
    rtol=1e-10, atol=1e-12)
cycle_average = (driven.y[1, 1] - driven.y[1, 0]) / period
assert abs(cycle_average - 0.5 * nu_t / (nu_t**2 + w_t**2)) < 1e-6

# --- Monte Carlo: exact flights and exact collisions with atoms at rest.
# Units m = lam = omega = 1; E_rms is chosen so that s2 = 1 and b = 1.
# Candidate events occur at a constant rate, so sampling there is unbiased.
rng = np.random.default_rng(7)
mass_ratio, electrons, max_rate = 400.0, 4000, 3.3
kick = np.sqrt(2.0) * np.sqrt(3.0 / mass_ratio)
vel = np.zeros((3, electrons))
vel[2] = 1.5
time = rng.uniform(0, 2 * np.pi, electrons)
sine = np.sin(time)
burn_in, steps = 4000, 9500
sums, samples, fastest = np.zeros(3), 0, 0.0
for step in range(steps):
    time += rng.exponential(1 / max_rate, electrons)
    new_sine = np.sin(time)
    vel[2] += kick * (new_sine - sine)
    sine = new_sine
    speed = np.sqrt(vel[0]**2 + vel[1]**2 + vel[2]**2)
    fastest = max(fastest, speed.max())
    if step >= burn_in and step % 5 == 0:
        energy = 0.5 * speed**2
        sums += [energy.sum(), (energy**2).sum(), (energy > 1.0).sum()]
        samples += electrons
    hit = np.flatnonzero(rng.random(electrons) * max_rate < speed)
    cosine = rng.uniform(-1, 1, hit.size)
    sine_polar = np.sqrt(1 - cosine**2)
    phi = rng.uniform(0, 2 * np.pi, hit.size)
    direction = np.array([sine_polar * np.cos(phi),
                          sine_polar * np.sin(phi), cosine])
    vel[:, hit] = (vel[:, hit] + mass_ratio * speed[hit] * direction) \
        / (1 + mass_ratio)
assert fastest < max_rate
mc_mean, mc_square, mc_tail = sums / samples
mc_shape = mc_square / mc_mean**2
grid = energy_grid(1.0, 1.0)
log_grid = -(grid**2 + grid)
th_mean = average(grid, grid, log_grid)
th_shape = average(grid**2, grid, log_grid) / th_mean**2
th_tail = average((grid > 1.0).astype(float), grid, log_grid)
# Tolerances cover sampling noise and corrections of order m/M = 1/400.
assert abs(mc_mean / th_mean - 1) < 0.04
assert abs(mc_shape - th_shape) < 0.05
assert abs(mc_tail - th_tail) < 0.015

# --- Limits of the mean energy
druyvesteyn_factor = gamma(1.25) / gamma(0.75)
assert abs(margenau_mean(4.0, 0.0) / (2 * druyvesteyn_factor) - 1) < 1e-5
assert abs(margenau_mean(4.0, 1000.0) / (1.5 * 4.0 / 1000.0) - 1) < 1e-3

# --- Worked example, round model parameters
m, e, kB = sc.m_e, sc.e, sc.k
pressure_torr, gas_temperature, atom_mass_u = 10.0, 300.0, 4.0
sigma, field, frequency = 5e-20, 2000.0, 2.45e9
threshold, sigma_inelastic, n_e = 20.0, 1e-21, 1e16
M = atom_mass_u * sc.atomic_mass
gas_density = pressure_torr * sc.torr / (kB * gas_temperature)
lam = 1 / (gas_density * sigma)
omega = 2 * np.pi * frequency
b = m * (omega * lam)**2 / e
s2 = (field * lam)**2 * M / (3 * m)
eps = energy_grid(s2, b)
log_f = -(eps**2 + b * eps) / s2
mean = average(eps, eps, log_f)

# Zero flux in speed: heating against friction, numerical derivative of f0
v = np.sqrt(2 * e * eps / m)
nu = v / lam
f0 = np.exp(log_f)
df0 = np.gradient(f0, v)
heating = (e * field / m)**2 / 3 * nu / (nu**2 + omega**2) * df0
friction = m / M * nu * v * f0
inside = slice(200, 12000)
assert np.max(np.abs(heating[inside] / friction[inside] + 1)) < 1e-3

# Absorbed power from the heating flux, lost power from collisions (eV/s)
dv = v[1] - v[0]
power_in = -np.sum(m * v**3 * heating) / np.sum(v**2 * f0) / e
power_out = average(2 * m / M * nu * eps, eps, log_f)
assert abs(power_in / power_out - 1) < 1e-3

# --- Sizes of neglected effects
kT_gas = kB * gas_temperature / e
warm_slope = -1 / (kT_gas + s2 / (2 * eps + b))
warm_log = cumulative_trapezoid(warm_slope, eps, initial=0)
warm_mean = average(eps, eps, warm_log)
relative_sigma = (np.maximum(eps, 1e-12) / mean)**(-0.2)
tilt_slope = -(2 * eps * relative_sigma**2 + b) / s2
tilt_mean = average(eps, eps, cumulative_trapezoid(tilt_slope, eps, initial=0))
v_mean = np.sqrt(2 * e * mean / m)
nu_mean = v_mean / lam
slope_mean = (2 * mean + b) / s2
anisotropy = np.sqrt(2) * field * v_mean * slope_mean \
    / np.hypot(nu_mean, omega)
modulation = power_out * np.hypot(1, omega / nu_mean) / (2 * omega * mean)
inelastic_power = average(np.where(eps > threshold, threshold * v
                                   * gas_density * sigma_inelastic, 0.0),
                          eps, log_f)
tail_loss = sigma_inelastic / (sigma * 2 * m / M)
debye = np.sqrt(sc.epsilon_0 * (2 / 3) * mean / (n_e * e))
coulomb_log = np.log(12 * np.pi * n_e * debye**3)
closest = e / (4 * np.pi * sc.epsilon_0 * 2 * mean)
sigma_ee = 4 * np.pi * closest**2 * coulomb_log
n_equal = gas_density * sigma * 2 * m / M / sigma_ee
cutoff = sc.epsilon_0 * m * omega**2 / e**2
relaxation_length = lam * np.sqrt(M / (6 * m))

print("TESTS (Monte Carlo in units m = lambda = omega = 1, M/m = 400)")
print(f"mean energy, Monte Carlo / formula: {mc_mean:.4f} / {th_mean:.4f}")
print(f"<eps^2>/<eps>^2, MC / formula: {mc_shape:.3f} / {th_shape:.3f}")
print(f"fraction above eps = 1, MC / formula: {mc_tail:.4f} / {th_tail:.4f}")
print(f"energy loss coefficient times M/m: {loss_coefficient:.4f}")
print(f"Gamma(5/4)/Gamma(3/4): {druyvesteyn_factor:.4f}")
print("EXAMPLE INPUTS (round model values)")
print(f"pressure: {pressure_torr:.0f} Torr")
print(f"gas temperature: {gas_temperature:.0f} K")
print(f"atom mass: {atom_mass_u:.0f} u")
print(f"momentum-transfer cross section: {sigma*1e4:.1e} cm2")
print(f"rms field: {field/100:.0f} V/cm")
print(f"frequency: {frequency/1e9:.2f} GHz")
print("EXAMPLE RESULTS")
print(f"gas density: {gas_density*1e-6:.3e} cm-3")
print(f"mean free path: {lam*1e6:.2f} um")
print(f"angular frequency: {omega:.3e} s-1")
print(f"3m/M: {3*m/M:.4e}")
print(f"e E_rms lambda: {field*lam:.4f} eV")
print(f"b = m omega^2 lambda^2: {b:.3f} eV")
print(f"s2 = (e E_rms lambda)^2 M/(3m): {s2:.2f} eV2")
print(f"energy where nu = omega: {b/2:.3f} eV")
for point in (2.0, 5.0, 10.0):
    print(f"at {point:.0f} eV: eps^2 term {point**2/s2:.3f}, "
          f"linear term {b*point/s2:.3f}, "
          f"f0/f0(0) {np.exp(-(point**2+b*point)/s2):.3e}")
print(f"local temperature -1/(dln f0/deps) at 0 eV: {s2/b:.2f} eV")
print(f"local temperature at 10 eV: {s2/(20+b):.2f} eV")
print(f"mean energy: {mean:.3f} eV")
print(f"mean energy, same rms field, omega = 0: "
      f"{np.sqrt(s2)*druyvesteyn_factor:.3f} eV")
print(f"mean energy, linear term alone: {1.5*s2/b:.3f} eV")
print(f"collision rate nu at mean energy: {nu_mean:.3e} s-1")
print(f"absorbed power per electron: {power_in*1e-6:.2f} eV/us")
print(f"elastic loss per electron: {power_out*1e-6:.2f} eV/us")
print("NEGLECTED EFFECTS")
print(f"mean energy with gas at {gas_temperature:.0f} K: {warm_mean:.3f} eV")
print(f"mean energy if cross section ~ eps^-0.2: {tilt_mean:.3f} eV")
print(f"peak anisotropy |f1|/f0 at mean energy: {anisotropy:.3f}")
print(f"relative 2-omega swing of mean energy (est.): {modulation:.1e}")
print(f"model inelastic threshold: {threshold:.0f} eV")
print(f"model inelastic cross section: {sigma_inelastic*1e4:.0e} cm2")
print(f"inelastic/elastic power with this f0: {inelastic_power/power_out:.1e}")
print(f"inelastic/elastic loss rate at threshold: {tail_loss:.0f}")
print(f"model electron density: {n_e*1e-6:.0e} cm-3")
print(f"Coulomb logarithm: {coulomb_log:.1f}")
print(f"e-e rate / elastic energy-loss rate (est.): {n_e/n_equal:.3f}")
print(f"density where these rates are equal (est.): {n_equal*1e-6:.1e} cm-3")
print(f"collisionless cutoff density: {cutoff*1e-6:.2e} cm-3")
print(f"energy relaxation length: {relaxation_length*1e3:.2f} mm")
print("PASS")
```

Output:

```
TESTS (Monte Carlo in units m = lambda = omega = 1, M/m = 400)
mean energy, Monte Carlo / formula: 0.5688 / 0.5686
<eps^2>/<eps>^2, MC / formula: 1.448 / 1.441
fraction above eps = 1, MC / formula: 0.1358 / 0.1344
energy loss coefficient times M/m: 1.9997
Gamma(5/4)/Gamma(3/4): 0.7397
EXAMPLE INPUTS (round model values)
pressure: 10 Torr
gas temperature: 300 K
atom mass: 4 u
momentum-transfer cross section: 5.0e-16 cm2
rms field: 20 V/cm
frequency: 2.45 GHz
EXAMPLE RESULTS
gas density: 3.219e+17 cm-3
mean free path: 62.13 um
angular frequency: 1.539e+10 s-1
3m/M: 4.1143e-04
e E_rms lambda: 0.1243 eV
b = m omega^2 lambda^2: 5.202 eV
s2 = (e E_rms lambda)^2 M/(3m): 37.53 eV2
energy where nu = omega: 2.601 eV
at 2 eV: eps^2 term 0.107, linear term 0.277, f0/f0(0) 6.813e-01
at 5 eV: eps^2 term 0.666, linear term 0.693, f0/f0(0) 2.569e-01
at 10 eV: eps^2 term 2.664, linear term 1.386, f0/f0(0) 1.742e-02
local temperature -1/(dln f0/deps) at 0 eV: 7.22 eV
local temperature at 10 eV: 1.49 eV
mean energy: 3.619 eV
mean energy, same rms field, omega = 0: 4.532 eV
mean energy, linear term alone: 10.824 eV
collision rate nu at mean energy: 1.816e+10 s-1
absorbed power per electron: 20.85 eV/us
elastic loss per electron: 20.85 eV/us
NEGLECTED EFFECTS
mean energy with gas at 300 K: 3.643 eV
mean energy if cross section ~ eps^-0.2: 3.888 eV
peak anisotropy |f1|/f0 at mean energy: 0.044
relative 2-omega swing of mean energy (est.): 2.5e-04
model inelastic threshold: 20 eV
model inelastic cross section: 1e-17 cm2
inelastic/elastic power with this f0: 8.5e-04
inelastic/elastic loss rate at threshold: 73
model electron density: 1e+10 cm-3
Coulomb logarithm: 13.3
e-e rate / elastic energy-loss rate (est.): 0.015
density where these rates are equal (est.): 6.7e+11 cm-3
collisionless cutoff density: 7.45e+10 cm-3
energy relaxation length: 2.17 mm
PASS
```
